\section*{Small-distance slope of the pair distribution function in amorphous hafnia}

\section*{Question}

An amorphous HfO$_2$ film, of the kind used as a gate dielectric, has mass density $\rho_m=9.6$ g/cm$^3$, a rough typical value. Treat it as homogeneous, isotropic and stoichiometric, and large compared with the distances considered. The molar masses are 178.49 g/mol for Hf and 15.999 g/mol for O, and $N_A=6.02214\times10^{23}$ mol$^{-1}$.

Let $\rho(r)$ be the mean number density of \emph{other} atoms at distance $r$ from an atom, averaged over all atoms and directions. Let $\rho_0$ be the overall number density of atoms, Hf and O together. The reduced pair distribution function is
\begin{equation}
G(r)=4\pi r\,[\rho(r)-\rho_0].
\label{eq:def}
\end{equation}

The parts below are each followed by a model answer.

\section*{(a) The form of $G$ at small distance}

\emph{Find $G(r)$ below the shortest interatomic distance $r_{\min}$, and explain its sign.}

\textbf{Answer.} A shell of radius $r$ and thickness $dr$ around an atom holds on average $4\pi r^2\rho(r)\,dr$ other atoms. For $r<r_{\min}$ it holds none, so $\rho(r)=0$. Equation (\ref{eq:def}) then gives
\begin{equation}
G(r)=-4\pi\rho_0\,r,\qquad \frac{dG}{dr}=-4\pi\rho_0\qquad(r<r_{\min}).
\label{eq:line}
\end{equation}
The sign is negative because $G$ measures the departure from a uniform distribution, and close to an atom there are fewer neighbours than a uniform distribution would place there. The arrangement of the network does not enter, so a crystal of the same atomic density has the same initial slope.

Thermal motion and static disorder broaden the peaks of $\rho(r)$. The line therefore holds at distances below the first peak by several times its width.

\section*{(b) Two elements with different scattering strengths}

\emph{A scattering experiment weights atoms of element $i$ by a strength $b_i$. With concentrations $c_i$ and $\langle b\rangle=\sum_i c_ib_i\neq0$, it yields}
\begin{equation}
G(r)=4\pi r\rho_0\sum_{ij}w_{ij}\,[g_{ij}(r)-1],\qquad
w_{ij}=\frac{c_ic_jb_ib_j}{\langle b\rangle^2},
\label{eq:weighted}
\end{equation}
\emph{where $g_{ij}(r)$ is the density of $j$ atoms at distance $r$ from an $i$ atom, divided by $c_j\rho_0$. Does the initial slope depend on the $b_i$?}

\textbf{Answer.} Below the shortest distance of any pair, every $g_{ij}$ vanishes and each bracket equals $-1$. The sum of the weights factorizes:
\begin{equation}
\sum_{ij}w_{ij}=\frac{\left(\sum_ic_ib_i\right)\left(\sum_jc_jb_j\right)}{\langle b\rangle^2}=1 .
\end{equation}
Hence $G(r)=-4\pi\rho_0r$ again, and the slope does not depend on the strengths. The peaks at larger $r$ do depend on them, because there the $g_{ij}$ differ from one another. For equal strengths $w_{ij}=c_ic_j$. Since $\rho_0\sum_{ij}c_ic_jg_{ij}=\rho(r)$, equation (\ref{eq:weighted}) then reduces to (\ref{eq:def}).

The strengths were taken as constants. For X-rays they fall with the wave number $Q$, at different rates for different elements, so the weights vary with $Q$. They still sum to one at each $Q$, but the variation changes the shape of the peaks and can spread some of their weight towards small $r$.

\section*{(c) The number and its unit}

\emph{Calculate the slope for the film, and state its unit with care.}

\textbf{Answer.} The molar mass of HfO$_2$ is
\begin{equation}
M=178.49+2\times15.999=210.488\ \text{g/mol}.
\end{equation}
The number of formula units per volume is the mass density divided by the mass of one unit, $M/N_A$:
\begin{equation}
n=\frac{\rho_mN_A}{M}=\frac{9.6\times6.02214\times10^{23}}{210.488}\ \text{cm}^{-3}
=2.747\times10^{22}\ \text{cm}^{-3}.
\end{equation}
Since $1\ \text{cm}^3=10^{24}\ \text{\AA}^3$, this is $0.02747\ \text{\AA}^{-3}$. Each unit contributes three atoms, so
\begin{equation}
\rho_0=3n=0.0824\ \text{\AA}^{-3},\qquad
\frac{dG}{dr}=-4\pi\times0.0824\ \text{\AA}^{-3}\approx-1.04\ \text{\AA}^{-3},
\end{equation}
or about $-1035$ nm$^{-3}$.

The unit follows from (\ref{eq:def}): $G$ is a length times a number density, which gives $\text{\AA}^{-2}$, and its derivative with respect to $r$ has the unit $\text{\AA}^{-3}$. The value $-1.04\ \text{\AA}^{-2}$ belongs to $G$ itself at $r=1$ \AA. The two numbers agree because the line passes through the origin and $r$ has the numerical value one. The distinction matters in a change of units: from \AA\ to nm the slope grows by $10^3$, and $G$ by $10^2$.

The factor of three matters as well. Using $n$ in place of $\rho_0$ would give $-0.345\ \text{\AA}^{-3}$.

\section*{(d) Where the line comes from in scattering data}

\emph{For $N$ atoms at positions $\mathbf r_i$ the structure factor is defined by}
\begin{equation}
S(\mathbf Q)-1=\frac{1}{N\langle b\rangle^2}\sum_{i\neq j}b_ib_j\,
e^{i\mathbf Q\cdot(\mathbf r_i-\mathbf r_j)} .
\label{eq:S}
\end{equation}
\emph{Derive the transform from $S(Q)$ to $G(r)$, and identify the part of the scattering whose omission produces the negative line.}

\textbf{Answer.} Define the weighted pair density
\begin{equation}
P(\mathbf r)=\frac{1}{N\langle b\rangle^2}\sum_{i\neq j}b_ib_j\,
\delta(\mathbf r-\mathbf r_i+\mathbf r_j).
\end{equation}
Then (\ref{eq:S}) reads $S(\mathbf Q)-1=\int P(\mathbf r)e^{i\mathbf Q\cdot\mathbf r}\,d^3r$. In a large isotropic sample $P$ depends on $r$ alone after averaging. It tends to $\rho_0$ at large $r$, where positions are uncorrelated and the weights sum to one. Split it as $P=\rho_0+(P-\rho_0)$. The constant transforms into $(2\pi)^3\rho_0\,\delta(\mathbf Q)$, a peak in the forward direction that merges with the unscattered beam and is not recorded. What remains is the transform of $P-\rho_0$. The angular average of the exponential, with $u$ the cosine of the angle between $\mathbf Q$ and $\mathbf r$, is
\begin{equation}
\frac12\int_{-1}^{1}e^{iQru}\,du=\frac{\sin Qr}{Qr}.
\end{equation}
Therefore
\begin{align}
S(Q)-1&=\int_0^\infty4\pi r^2[P(r)-\rho_0]\frac{\sin Qr}{Qr}\,dr,\\
Q[S(Q)-1]&=\int_0^\infty G(r)\sin Qr\,dr,
\label{eq:forward}
\end{align}
where $G=4\pi r(P-\rho_0)$ is the function in (\ref{eq:weighted}). Multiply by $\sin Qr'$, integrate over $Q$, and use $\int_0^\infty\sin Qr\,\sin Qr'\,dQ=\tfrac{\pi}{2}\delta(r-r')$ for positive $r$ and $r'$. After renaming $r'$ as $r$,
\begin{equation}
G(r)=\frac2\pi\int_0^\infty Q[S(Q)-1]\sin Qr\,dQ .
\label{eq:sine}
\end{equation}
Restoring the forward peak would add $4\pi r\rho_0$ and give $4\pi rP(r)$, which is zero at small $r$. The negative line is thus the mean density that was removed with the forward peak.

\section*{(e) A model with a finite number of atoms}

\emph{A computer model holds 108 Hf and 216 O atoms in a periodic cube of edge $15.784$ \AA, which corresponds to $9.6$ g/cm$^3$. From random starting positions, the energy of a soft repulsion was minimized. The repulsion acts below 2.0 \AA\ (Hf--O), 2.4 \AA\ (O--O) and 3.1 \AA\ (Hf--Hf). $G(r)$ was summed from $S(\mathbf Q)$ at the reciprocal vectors of the cube, without $\mathbf Q=0$, up to 64 times the smallest one. A factor $e^{-Q^2s^2/2}$ with $s=0.2$ \AA\ smoothed the peaks. A least-squares line through the origin between 0.2 and 0.8 \AA\ gave these slopes:}
\begin{center}
\begin{tabular}{lc}
strengths $(b_{\rm Hf},b_{\rm O})$ & slope (\AA$^{-3}$)\\
$(72,8)$, the atomic numbers & $-1.029$\\
$(1,1)$ & $-1.032$\\
$(0,1)$ & $-1.031$
\end{tabular}
\end{center}
\emph{Part (b) predicts equal slopes. Explain the differences.}

\textbf{Answer.} In a periodic cube of volume $V$ the pair density, with periodic images included, is a Fourier sum over the reciprocal vectors:
\begin{equation}
P(\mathbf r)=\frac1V\sum_{\mathbf Q}[S(\mathbf Q)-1]\,e^{-i\mathbf Q\cdot\mathbf r}.
\end{equation}
At small $r$ the full sum vanishes, so the sum without $\mathbf Q=0$ equals minus the omitted term. To find that term, set $\mathbf Q=0$ in (\ref{eq:S}) and write the sum over $i\neq j$ as the full double sum less its diagonal:
\begin{equation}
S(0)-1=\frac{N^2\langle b\rangle^2-N\langle b^2\rangle}{N\langle b\rangle^2}
=N-\beta,\qquad\beta=\frac{\langle b^2\rangle}{\langle b\rangle^2}.
\end{equation}
With $\rho_0=N/V$ the slope becomes
\begin{equation}
\frac{dG}{dr}=-\frac{4\pi(N-\beta)}{V}=-4\pi\rho_0\left(1-\frac{\beta}{N}\right).
\label{eq:box}
\end{equation}
An atom is not its own neighbour, so a finite box holds slightly fewer pairs than $\rho_0$ implies. For the strengths $(0,1)$, for example, $\langle b^2\rangle=\langle b\rangle=2/3$, hence $\beta=3/2$ and $\beta/N=1.5/324=0.46\%$. The other two cases give $0.64\%$ for $(72,8)$ and $0.31\%$ for $(1,1)$. Reducing the magnitude $1.0354\ \text{\AA}^{-3}$ by these fractions reproduces the three slopes to the digits shown. The correction vanishes as $N$ grows, and the result of part (b) is recovered.

The packing has no realistic chemical bonding. It can serve here because the slope depends on the density and on the absence of close pairs. The line does fail at bond distances: with strengths $(72,8)$ the model has $G=-0.54\ \text{\AA}^{-2}$ at $r=2.0$ \AA, where the line would give $-2.07\ \text{\AA}^{-2}$.

\section*{(f) Data over a limited range of $Q$}

\emph{(i) Estimate the change in slope if data below $Q_{\min}=0.5\ \text{\AA}^{-1}$ are missing and $S\approx0$ there. (ii) Explain why an upper limit $Q_{\max}$ produces ripples at small $r$.}

\textbf{Answer.} (i) With $S\approx0$, the missing part of (\ref{eq:sine}) is
\begin{equation}
G_{\rm miss}(r)=-\frac2\pi\int_0^{Q_{\min}}Q\sin Qr\,dQ
\approx-\frac{2r}{\pi}\int_0^{Q_{\min}}Q^2\,dQ=-\frac{2Q_{\min}^3}{3\pi}\,r ,
\end{equation}
where $\sin Qr\approx Qr$ holds for $Q_{\min}r\ll1$. At $r=1$ \AA\ this overstates the size of $G_{\rm miss}$ by about $2.5\%$, and by more at larger $r$. The measured function is $G-G_{\rm miss}$, so its slope is raised by $2(0.5)^3/(3\pi)\approx0.027\ \text{\AA}^{-3}$. The line is about $2.6\%$ less steep. The shift grows as $Q_{\min}^3$. Voids or density fluctuations can raise $S$ at small $Q$. The shift then shrinks, and it changes sign if the average of $S$ over the missing range, weighted with $Q^2$, exceeds one. With unequal strengths $S$ can also be negative at small $Q$, which makes the shift larger. By (\ref{eq:S}), vanishing intensity means $S=1-\beta$, and the shift is then $\beta$ times the estimate above. For the strengths $(72,8)$, $\beta=2.06$, so $S=-1.06$ and the line is about $5.3\%$ less steep. The packed model of part (e) has $S\approx-0.6$ at its smallest reciprocal vector, $0.40\ \text{\AA}^{-1}$. The assumption $S\approx0$ suits equal strengths, and for X-rays on HfO$_2$ it understates the shift.

(ii) Stop the integral (\ref{eq:sine}) at $Q_{\max}$ and insert (\ref{eq:forward}). With $2\sin Qr\sin Qr'=\cos Q(r-r')-\cos Q(r+r')$, the integral over $Q$ gives
\begin{equation}
G_{\rm cut}(r)=\frac1\pi\int_0^\infty G(r')\left[
\frac{\sin Q_{\max}(r-r')}{r-r'}-\frac{\sin Q_{\max}(r+r')}{r+r'}\right]dr'.
\end{equation}
Each peak of $G$ acquires oscillating tails that reach into the region where the line should be straight.

The packed model of part (e) shows the size of the effect. Take strengths $(72,8)$, an assumed peak broadening $s=0.1$ \AA, and a fit between 0.2 and 1.3 \AA. For $Q_{\max}=12\ \text{\AA}^{-1}$ the fitted slope is $-1.062\ \text{\AA}^{-3}$, with an rms ripple of $0.166\ \text{\AA}^{-2}$ about the fitted line. For $20\ \text{\AA}^{-1}$ the values are $-1.028\ \text{\AA}^{-3}$ and $0.012\ \text{\AA}^{-2}$. The slope without a cutoff, from (\ref{eq:box}), is $-1.029\ \text{\AA}^{-3}$, so the lower cutoff shifts the fit by about $3\%$ and the higher one by about $0.1\%$.

Part of the improvement comes from the broadening, which damps the signal at the cutoff by $e^{-Q_{\max}^2s^2/2}$. This factor is $e^{-0.72}$ in the first case and $e^{-2}$ in the second, a ratio of about 3.6, whereas the ripple falls by a factor of about 14. The damping alone therefore does not account for the whole reduction. The factor of 14 belongs to this packing and these two cutoffs, and is not a general rule. Slope and ripple both oscillate with $Q_{\max}$. Cutoffs of 11 and $11.5\ \text{\AA}^{-1}$ give slopes near $-1.01$ and $-1.03\ \text{\AA}^{-3}$, so the shift changes sign within $1\ \text{\AA}^{-1}$. The cutoff of $20\ \text{\AA}^{-1}$ lies near a minimum of the ripple, which is about twice as large at 19 and $21\ \text{\AA}^{-1}$.

\section*{(g) Real films, and the density from the slope}

\emph{How sensitive is the result to density and composition? Turn it into a formula for the mass density.}

\textbf{Answer.} At fixed composition the slope is proportional to $\rho_m$. A density higher by $0.3$ g/cm$^3$ makes it steeper by $0.032\ \text{\AA}^{-3}$, or $3.1\%$. For composition HfO$_x$ the atomic density is
\begin{equation}
\rho_0=\frac{(1+x)\,\rho_mN_A}{M_{\rm Hf}+xM_{\rm O}} .
\end{equation}
With $x=1.9$ and the mass density held at $9.6$ g/cm$^3$, the slope is $-1.009\ \text{\AA}^{-3}$, which is $2.6\%$ smaller in magnitude. Removing light oxygen at fixed mass density lowers the number of atoms, because the mass must be made up by fewer, heavier ones.

The density of a deposited film depends on how it was grown, and its oxygen content can differ from the ideal composition. Shifts of a few per cent from either cause are as large as those from the limited data range in part (f). The value $-1.04\ \text{\AA}^{-3}$ therefore describes the stated density and composition, and not an actual film of unknown density: at $9.0$ g/cm$^3$ the slope is already $-0.97\ \text{\AA}^{-3}$.

For stoichiometric HfO$_2$, solving $dG/dr=-12\pi\rho_mN_A/M$ for the density gives
\begin{equation}
\rho_m=-\frac{M}{12\pi N_A}\,\frac{dG}{dr}.
\end{equation}
The relative error of the density equals that of the slope. The model slope for equal strengths in part (e), for instance, returns $9.57$ g/cm$^3$ in place of $9.6$ g/cm$^3$, the difference being the finite-box correction of $0.31\%$. The formula assumes a sample thick enough for the forward peak of part (d) to stay below the measured range. For a free slab of thickness $t$ that peak spreads to $Q$ of order $2\pi/t$. Averaged over orientations, about $6\%$ of the line at $r=1$ \AA\ comes from $Q$ above $0.5\ \text{\AA}^{-1}$ for $t=2$ nm, and under $1\%$ for $t=20$ nm. That part is recorded with the data and flattens the line, so a film of gate-dielectric thickness needs a correction for its shape. The formula also requires a $G(r)$ on an absolute scale. If the slope was imposed during data reduction, with an assumed density, the formula returns that assumption and measures nothing.
